# Silanol Charging with the Grahame Equation Solved by Bracketed Root Finding: a numerical check

```python
"""
Result under test: silanol dissociation, a charge-free Stern layer and the
Grahame equation have one joint solution, found safely in an explicit bracket.

Symbols: y_d, y_0 = e*psi/(kT) at the diffuse-layer edge and at the surface;
sigma = surface charge density (negative); theta = dissociated site fraction;
S = sqrt(8*eps*kT*n) = Grahame charge scale; n = number density of each ion sign;
ionic = ionic strength in mol/L; salt = added 1:1 salt in mol/L.
Model: ideal activities, 1:1 ions, SiOH <-> SiO- + H+, no ion binding.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

TEMPERATURE = 298.15
REL_PERMITTIVITY = 78.0
SITES_PER_NM2 = 5.0
PK = 7.0
PKW = 14.0
STERN_CAPACITANCE = 1.0
LN10 = np.log(10.0)
E = const.e
KT = const.k * TEMPERATURE
V_T = KT / E
EPS = REL_PERMITTIVITY * const.epsilon_0
SITE_CHARGE = E * SITES_PER_NM2 * 1e18


def ionic_strength(ph, salt):
    """Total cation concentration after pH adjustment with strong acid or base."""
    return salt + max(10.0**(-ph), 10.0**(ph - PKW))


def charge_scale(ionic):
    return np.sqrt(8 * EPS * KT * 1000 * const.N_A * ionic)


def fraction(ph, y_0):
    return expit(LN10 * (ph - PK) + y_0)


def residual(y_d, ph, ionic):
    sigma = charge_scale(ionic) * np.sinh(y_d / 2)
    y_0 = y_d + sigma / (STERN_CAPACITANCE * V_T)
    return sigma + SITE_CHARGE * fraction(ph, y_0)


def lower_bracket(ph, ionic):
    return -2 * np.arcsinh(SITE_CHARGE * fraction(ph, 0.0) / charge_scale(ionic))


def solve(ph, ionic):
    """Return y_d, sigma, y_0 at given pH and ionic strength."""
    y_d = brentq(residual, lower_bracket(ph, ionic), 0.0,
                 args=(ph, ionic), xtol=1e-14, rtol=1e-14)
    sigma = charge_scale(ionic) * np.sinh(y_d / 2)
    return y_d, sigma, y_d + sigma / (STERN_CAPACITANCE * V_T)


def bisect(ph, ionic, tolerance):
    low, high = lower_bracket(ph, ionic), 0.0
    midpoints = []
    while high - low > tolerance:
        middle = 0.5 * (low + high)
        midpoints.append(middle)
        if residual(middle, ph, ionic) > 0:
            high = middle
        else:
            low = middle
    return 0.5 * (low + high), midpoints


def poisson_boltzmann(ph, ionic):
    """Integrate the ODE inward from the tail until the site balance is met."""
    density = 1000 * const.N_A * ionic
    kappa = np.sqrt(2 * E**2 * density / (EPS * KT))

    def inward(_, state):
        y, outward_slope = state
        return [-outward_slope, -np.sinh(y)]

    def site_balance(_, state):
        sigma = -EPS * kappa * V_T * state[1]
        y_0 = state[0] + sigma / (STERN_CAPACITANCE * V_T)
        return sigma + SITE_CHARGE * fraction(ph, y_0)

    site_balance.terminal = True
    site_balance.direction = -1
    tail = 1e-5
    run = solve_ivp(inward, (0, 40), [-tail, tail], method="DOP853",
                    rtol=1e-10, atol=1e-13, events=site_balance)
    assert len(run.y_events[0]) == 1
    y, slope = run.y_events[0][0]
    return y, -EPS * kappa * V_T * slope


# Full boundary-value problem, without the Grahame formula
pb_error = 0.0
for ph, salt in [(4, 0.1), (6, 1e-3), (8, 1e-2), (10, 1e-3), (11, 1e-3)]:
    ionic = ionic_strength(ph, salt)
    y_d, sigma, _ = solve(ph, ionic)
    y_ode, sigma_ode = poisson_boltzmann(ph, ionic)
    pb_error = max(pb_error, abs(y_ode / y_d - 1), abs(sigma_ode / sigma - 1))
assert pb_error < 1e-6

# Monotone residual, its least slope, and signs at the bracket ends
y_grid = np.linspace(-12, 4, 1601)
for ph in np.linspace(3, 12, 10):
    for ionic in [1e-5, 1e-3, 1e-1, 1.0]:
        slopes = np.diff(residual(y_grid, ph, ionic)) / np.diff(y_grid)
        assert np.all(slopes > 0.5 * charge_scale(ionic) * (1 - 1e-8))
        assert residual(lower_bracket(ph, ionic), ph, ionic) < 0
        assert residual(0.0, ph, ionic) > 0

# Trends at fixed ionic strength, at fixed pH, and with real pH adjustment
ph_grid = np.linspace(3, 12, 73)
for ionic in [1e-4, 1e-3, 1e-2, 1e-1]:
    scan = np.array([solve(ph, ionic) for ph in ph_grid])
    assert np.all(np.diff(-scan[:, 0]) > 0)
    assert np.all(np.diff(-scan[:, 1]) > 0)
for ph in [4, 6, 8, 10, 12]:
    scan = np.array([solve(ph, ionic) for ionic in np.logspace(-5, 0, 41)])
    assert np.all(np.diff(-scan[:, 1]) > 0)
    assert np.all(np.diff(-scan[:, 0]) < 0)
    assert np.all(np.diff(-scan[:, 2]) < 0)
for salt in [0.0, 1e-4, 1e-3, 1e-2, 1e-1]:
    charges = [-solve(ph, ionic_strength(ph, salt))[1] for ph in ph_grid]
    assert np.all(np.diff(charges) > 0)


def sensitivities(ph, salt):
    """Predicted dln|sigma|/dpH at fixed salt and dln|sigma|/dln(ionic)."""
    ionic = ionic_strength(ph, salt)
    y_d, sigma, _ = solve(ph, ionic)
    theta = -sigma / SITE_CHARGE
    t = np.tanh(-y_d / 2)
    denominator = 1 / (1 - theta) + 2 * t - sigma / (STERN_CAPACITANCE * V_T)
    sign = 1 if ph > PKW / 2 else -1
    ionic_slope = sign * LN10 * (ionic - salt) / ionic
    return (LN10 + t * ionic_slope) / denominator, t / denominator


step = 1e-4
for ph, salt in [(4, 1e-4), (5.5, 1e-3), (8, 1e-2), (10.5, 1e-3)]:
    by_ph, by_ionic = sensitivities(ph, salt)
    plus = solve(ph + step, ionic_strength(ph + step, salt))[1]
    minus = solve(ph - step, ionic_strength(ph - step, salt))[1]
    assert abs(np.log(plus / minus) / (2 * step) - by_ph) < 1e-6
    ionic = ionic_strength(ph, salt)
    plus = solve(ph, ionic * np.exp(step))[1]
    minus = solve(ph, ionic * np.exp(-step))[1]
    assert abs(np.log(plus / minus) / (2 * step) - by_ionic) < 1e-6


# Direct iteration: slope at the root, one stable and one unstable case
def direct_map(y_0, ph, ionic):
    magnitude = SITE_CHARGE * fraction(ph, y_0)
    return (-2 * np.arcsinh(magnitude / charge_scale(ionic))
            - magnitude / (STERN_CAPACITANCE * V_T))


def direct_slope(ph, ionic):
    y_d, sigma, _ = solve(ph, ionic)
    theta = -sigma / SITE_CHARGE
    return -(1 - theta) * (2 * np.tanh(-y_d / 2)
                           - sigma / (STERN_CAPACITANCE * V_T))


def iterate_direct(ph, ionic):
    y_0 = solve(ph, ionic)[2] + 1e-3
    for _ in range(60):
        y_0 = direct_map(y_0, ph, ionic)
    return y_0, direct_map(y_0, ph, ionic)


PH, SALT = 8.0, 1e-2
IONIC = ionic_strength(PH, SALT)
for ph, ionic in [(PH, IONIC), (4.0, ionic_strength(4.0, 0.1))]:
    root = solve(ph, ionic)[2]
    numeric = (direct_map(root + 1e-5, ph, ionic)
               - direct_map(root - 1e-5, ph, ionic)) / 2e-5
    assert abs(numeric - direct_slope(ph, ionic)) < 1e-6
slope_bad = direct_slope(PH, IONIC)
slope_good = direct_slope(4.0, ionic_strength(4.0, 0.1))
cycle = iterate_direct(PH, IONIC)
settled = iterate_direct(4.0, ionic_strength(4.0, 0.1))
assert slope_bad < -1 and abs(cycle[0] - cycle[1]) > 1
assert abs(slope_good) < 1
assert abs(settled[0] - solve(4.0, ionic_strength(4.0, 0.1))[2]) < 1e-10

# Bisection: result, step count and error bound at every midpoint
TOL = 1e-10
y_d, sigma, y_0 = solve(PH, IONIC)
y_bisect, midpoints = bisect(PH, IONIC, TOL)
left = lower_bracket(PH, IONIC)
predicted_steps = int(np.ceil(np.log2(-left / TOL)))
assert abs(y_bisect - y_d) < TOL
assert len(midpoints) == predicted_steps
for middle in midpoints:
    bound = 2 * abs(residual(middle, PH, IONIC)) / charge_scale(IONIC)
    assert abs(middle - y_d) <= bound + 1e-12

# Near-plateau of the charge without added salt
plateau = (SITE_CHARGE * 10**(-PK) * charge_scale(1.0)**2 / 4)**(1 / 3)
salt_free = {ph: solve(ph, ionic_strength(ph, 0.0))[1] for ph in (5, 6, 7)}
assert abs(-salt_free[7] / plateau - 1) < 0.02

# Maximum of the diffuse-layer potential caused by added base
peak = minimize_scalar(lambda ph: solve(ph, ionic_strength(ph, 1e-3))[0],
                       bounds=(9, 12), method="bounded",
                       options={"xatol": 1e-7})
end_12 = solve(12, ionic_strength(12, 1e-3))[0]
end_9 = solve(9, ionic_strength(9, 1e-3))[0]
fixed_peak = solve(peak.x, 1e-3)[0]
fixed_12 = solve(12, 1e-3)[0]
assert 9.1 < peak.x < 11.9
assert peak.fun < end_12 - 0.1 and peak.fun < end_9 - 0.1
assert fixed_12 < fixed_peak

mV = 1000 * V_T
debye = np.sqrt(EPS * KT / (2 * E**2 * 1000 * const.N_A * IONIC))
print(f"Temperature {TEMPERATURE} K; relative permittivity {REL_PERMITTIVITY}")
print(f"Sites {SITES_PER_NM2} /nm^2; pK {PK}; pKw {PKW}")
print(f"Stern capacitance {STERN_CAPACITANCE} F/m^2")
print(f"Thermal voltage kT/e = {mV:.4f} mV")
print(f"Full site charge e*Gamma = {1000*SITE_CHARGE:.3f} mC/m^2")
print(f"WORKED CASE: pH {PH}, added salt {1000*SALT:.0f} mmol/L")
print(f"Ionic strength = {1000*IONIC:.4f} mmol/L")
print(f"Debye length = {1e9*debye:.4f} nm")
print(f"Grahame charge scale S = {1000*charge_scale(IONIC):.4f} mC/m^2")
print(f"Dissociated fraction at zero potential = {fraction(PH, 0):.5f}")
print(f"Lower bracket y_L = {left:.5f} (dimensionless)")
print(f"F(y_L) = {1000*residual(left, PH, IONIC):.4f} mC/m^2")
print(f"F(0) = {1000*residual(0.0, PH, IONIC):.4f} mC/m^2")
for number, middle in enumerate(midpoints[:5], 1):
    value = 1000 * residual(middle, PH, IONIC)
    print(f"Bisection {number}: y_d = {middle:.5f}, F = {value:.4f} mC/m^2")
print(f"Bisections to bracket width {TOL:.0e}: {len(midpoints)}")
print(f"Root y_d = {y_d:.6f}; y_0 = {y_0:.6f} (dimensionless)")
print(f"Surface charge = {1000*sigma:.4f} mC/m^2")
print(f"Dissociated fraction = {-sigma/SITE_CHARGE:.6f}")
print(f"psi_d = {mV*y_d:.3f} mV; psi_0 = {mV*y_0:.3f} mV")
print(f"Stern drop psi_0 - psi_d = {mV*(y_0-y_d):.3f} mV")
by_ph, by_ionic = sensitivities(PH, SALT)
print(f"dln|sigma|/dpH = {by_ph:.5f}; dln|sigma|/dlnI = {by_ionic:.5f}")
print(f"Direct-iteration slope = {slope_bad:.4f}")
print(f"Direct iteration ends alternating: y_0 = {cycle[0]:.4f}, {cycle[1]:.4f}")
print(f"Direct-iteration slope, pH 4, 100 mmol/L = {slope_good:.5f}")
print("TABLE: pH, salt mmol/L, sigma mC/m^2, psi_d mV, psi_0 mV")
for ph in (4, 6, 8, 10):
    for salt in (1e-3, 1e-2, 1e-1):
        a, b, c = solve(ph, ionic_strength(ph, salt))
        print(f"{ph:2d} {1000*salt:4.0f} {1000*b:10.4f} {mV*a:9.3f} {mV*c:9.3f}")
print("No added salt, sigma in mC/m^2 at pH 5, 6, 7: "
      + ", ".join(f"{1000*salt_free[ph]:.5f}" for ph in (5, 6, 7)))
print(f"Plateau estimate of |sigma| = {1000*plateau:.5f} mC/m^2")
print(f"1 mmol/L salt: largest |psi_d| at pH {peak.x:.3f}")
print(f"psi_d there = {mV*peak.fun:.3f} mV; at pH 12 = {mV*end_12:.3f} mV")
print(f"Fixed I = 1 mmol/L: psi_d at that pH = {mV*fixed_peak:.3f} mV")
print(f"Fixed I = 1 mmol/L: psi_d at pH 12 = {mV*fixed_12:.3f} mV")
print(f"Largest relative difference from ODE solution = {pb_error:.1e}")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature 298.15 K; relative permittivity 78.0
Sites 5.0 /nm^2; pK 7.0; pKw 14.0
Stern capacitance 1.0 F/m^2
Thermal voltage kT/e = 25.6926 mV
Full site charge e*Gamma = 801.088 mC/m^2
WORKED CASE: pH 8.0, added salt 10 mmol/L
Ionic strength = 10.0010 mmol/L
Debye length = 3.0322 nm
Grahame charge scale S = 11.7037 mC/m^2
Dissociated fraction at zero potential = 0.90909
Lower bracket y_L = -9.64794 (dimensionless)
F(y_L) = -728.2621 mC/m^2
F(0) = 728.2621 mC/m^2
Bisection 1: y_d = -4.82397, F = -59.6162 mC/m^2
Bisection 2: y_d = -2.41198, F = 230.2292 mC/m^2
Bisection 3: y_d = -3.61798, F = 17.1986 mC/m^2
Bisection 4: y_d = -4.22097, F = -29.5374 mC/m^2
Bisection 5: y_d = -3.91947, F = -9.3741 mC/m^2
Bisections to bracket width 1e-10: 37
Root y_d = -3.802903; y_0 = -5.293905 (dimensionless)
Surface charge = -38.3077 mC/m^2
Dissociated fraction = 0.047820
psi_d = -97.706 mV; psi_0 = -136.014 mV
Stern drop psi_0 - psi_d = -38.308 mV
dln|sigma|/dpH = 0.51703; dln|sigma|/dlnI = 0.21472
Direct-iteration slope = -3.2410
Direct iteration ends alternating: y_0 = -0.0000, -37.9932
Direct-iteration slope, pH 4, 100 mmol/L = -0.06932
TABLE: pH, salt mmol/L, sigma mC/m^2, psi_d mV, psi_0 mV
 4    1    -0.5808    -7.661    -8.242
 4   10    -0.6926    -3.024    -3.717
 4  100    -0.7467    -1.036    -1.783
 6    1    -5.6629   -62.226   -67.889
 6   10   -10.4872   -41.413   -51.900
 6  100   -16.8513   -22.656   -39.507
 8    1   -22.2815  -128.189  -150.471
 8   10   -38.3077   -97.706  -136.014
 8  100   -59.5398   -64.419  -123.958
10    1   -62.4841  -178.451  -240.935
10   10   -90.0959  -140.458  -230.553
10  100  -122.9417   -98.410  -221.352
No added salt, sigma in mC/m^2 at pH 5, 6, 7: -0.61045, -0.64066, -0.64381
Plateau estimate of |sigma| = 0.64974 mC/m^2
1 mmol/L salt: largest |psi_d| at pH 10.861
psi_d there = -187.377 mV; at pH 12 = -168.434 mV
Fixed I = 1 mmol/L: psi_d at that pH = -197.141 mV
Fixed I = 1 mmol/L: psi_d at pH 12 = -215.912 mV
Largest relative difference from ODE solution = 5.6e-12
ALL CHECKS PASSED
```
